# Oscillating Interaction of Two Weak Adatoms on a Surface-State Electron Gas: verification in Python

```python
"""Interaction of two weak contact scatterers on a two-dimensional electron gas.

Result under test (T = 0, spin-degenerate parabolic band, fixed Fermi level):
  W(R) = m U^2 kF^2/(2 pi hbar^2) * [J0(x) Y0(x) + J1(x) Y1(x)],  x = kF R
  W(R) -> -m U^2/(2 pi^2 hbar^2) * sin(2 kF R)/R^2   for x >> 1
R: separation; U: scatterer strength (energy*area); m: effective mass;
kF, EF: Fermi wavevector and Fermi energy above the band bottom.
In the code c = hbar^2/m.  Tests use c = 1, kF = 1, EF = 0.5;
the worked example uses eV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, y1, hankel1

pi = np.pi


def bessel_sum(x):
    return j0(x) * y0(x) + j1(x) * y1(x)


def weak_energy(R, EF, U, c):
    """Closed second-order form."""
    k = np.sqrt(2 * EF / c)
    return U**2 * k**2 / (2 * pi * c) * bessel_sum(k * R)


def asymptote(R, EF, U, c):
    k = np.sqrt(2 * EF / c)
    return -U**2 / (2 * pi**2 * c) * np.sin(2 * k * R) / R**2


def thermal_energy(R, mu, kT, U, c):
    """Average of the T = 0 energy over minus the Fermi function's slope."""
    e = np.linspace(max(mu - 30 * kT, 1e-9), mu + 30 * kT, 20001)
    slope = 1 / (4 * kT * np.cosh((e - mu) / (2 * kT))**2)
    return trapezoid(slope * weak_energy(R, e, U, c), e)


def full_energy(R, EF, U, c, ref=None):
    """All orders of scattering, integrated along complex energies EF + i w.
    U is the strength renormalized at the energy ref (default EF)."""
    ref = EF if ref is None else ref
    dos = 1 / (2 * pi * c)
    scale = c * np.sqrt(2 * EF / c) / (2 * R)

    def integrand(s):
        z = EF + 1j * s * scale
        green = -0.5j / c * hankel1(0, np.sqrt(2 * z / c) * R)
        inverse_t = 1 / U - dos * (np.log(z / ref) - 1j * pi)
        return np.log1p(-(green / inverse_t)**2).real

    value = quad(integrand, 0, 80, epsabs=1e-14, epsrel=1e-9, limit=300)[0]
    return -2 / pi * scale * value


def form_squared(k):
    """Squared form factor: contact-like for k near kF, cut off near k = 5."""
    return np.exp(-2 * (k / 5)**6)


def torus_energy(R, U, kT, L=50.0):
    """Pair energy from eigenvalues on an L x L torus with EF = 0.5.
    Potentials at +R/2 and -R/2 split into a cosine and a sine channel; in a
    degenerate shell only the one combination coupled to a channel moves."""
    n = np.arange(-56, 57)
    nx, ny = np.meshgrid(n, n)
    step = 2 * pi / L
    shell = nx**2 + ny**2
    keep = shell * step**2 <= 49
    levels, index = np.unique(shell[keep], return_inverse=True)
    bare = 0.5 * step**2 * levels
    v2 = form_squared(step * np.sqrt(shell[keep]))
    phase = step * nx[keep] * R / 2

    def omega(e):
        return -2 * kT * np.sum(np.logaddexp(0, (0.5 - e) / kT))

    def shift(weights, strength):
        w = np.sqrt(np.bincount(index, weights))
        h = np.diag(bare) + strength / L**2 * np.outer(w, w)
        return omega(eigvalsh(h)) - omega(bare)

    return (shift(v2 * np.cos(phase)**2, 2 * U)
            + shift(v2 * np.sin(phase)**2, 2 * U) - 2 * shift(v2, U))


# --- Diagonalization against the closed form; odd orders in U averaged out
kT_test, weak = 0.05, 0.05
diag_error = 0.0
for R in (4.0, 5.0, 6.0):
    numeric = 0.5 * (torus_energy(R, weak, kT_test)
                     + torus_energy(R, -weak, kT_test))
    formula = thermal_energy(R, 0.5, kT_test, weak, 1.0)
    envelope = weak**2 / (2 * pi**2 * R**2)
    diag_error = max(diag_error, abs(numeric - formula) / envelope)
# finite torus and smooth momentum cutoff leave errors below a few per cent
assert diag_error < 0.02, diag_error

# --- Diagonalization against the all-order formula for a stronger scatterer
U_ren, R = 1.0, 5.0
onsite = -quad(lambda e: form_squared(np.sqrt(2 * e)), 0, 24.5,
               weight='cauchy', wvar=0.5)[0] / (2 * pi)
U_bare = 1 / (1 / U_ren + onsite)
mus = np.linspace(0.5 - 8 * kT_test, 0.5 + 8 * kT_test, 65)
slopes = 1 / (4 * kT_test * np.cosh((mus - 0.5) / (2 * kT_test))**2)
values = np.array([full_energy(R, mu, U_ren, 1.0, 0.5) for mu in mus])
strong_error = abs(torus_energy(R, U_bare, kT_test)
                   - trapezoid(slopes * values, mus))
strong_error /= U_ren**2 / (2 * pi**2 * R**2)
assert strong_error < 0.03, strong_error

# --- Complex-energy contour against the closed form
for R in (2.0, 3.0, 5.0):
    contour = 0.5 * (full_energy(R, 0.5, 0.01, 1.0)
                     + full_energy(R, 0.5, -0.01, 1.0))
    envelope = 0.01**2 / (2 * pi**2 * R**2)
    assert abs(contour - weak_energy(R, 0.5, 0.01, 1.0)) < 2e-3 * envelope

# --- Radial integral and asymptotic remainder
radial = quad(lambda y: y * j0(y) * y0(y), 0, 7, epsabs=1e-11)[0]
assert abs(radial - 24.5 * bessel_sum(7.0)) < 1e-8
x = np.linspace(20, 200, 4000)
rest = pi * x**2 * bessel_sum(x) + np.sin(2 * x) - np.cos(2 * x) / (4 * x)
assert np.max(np.abs(rest) * x**2) < 1

# --- Static response from its definition (small imaginary part eta)
eta, n_grid = 0.01, 1500
k = ((np.arange(n_grid) + 0.5) / n_grid)[:, None]
phi = (2 * pi * np.arange(n_grid) / n_grid)[None, :]
response = {}
for q in (1.0, 3.0):
    kernel = (k / (q / 2 + k * np.cos(phi) + 1j * eta)).real
    response[q] = kernel.mean() * 2 * pi / (pi * q)
    expected = 1 - np.sqrt(max(0.0, 1 - 4 / q**2))
    assert abs(response[q] - expected) < 0.02  # error is of order eta

# --- Finite-range scatterers: only the Fourier component at 2 kF survives
s = 0.3
t = np.linspace(0, 20, 20001)
q = np.sqrt(4 + t**2)
range_ratios = []
for n in (9, 19):
    R = (n + 0.25) * pi
    tail = trapezoid(t**2 / q * np.exp(-q**2 * s**2) * j0(q * R), t)
    smooth = np.exp(-R**2 / (4 * s**2)) / (2 * s**2)
    energy = -(smooth - tail) / (2 * pi**2)
    range_ratios.append(energy / asymptote(R, 0.5, 1.0, 1.0))
    assert abs(range_ratios[-1] / np.exp(-4 * s**2) - 1) < 0.01

# --- Phase-shift law for weak and strong scatterers
for u_test in (0.3, 4.0):
    delta_test = -np.arctan(u_test / 2)
    for R in (100.0, 100.6):
        envelope = 0.5 * 4 * np.sin(delta_test)**2 / (pi * R)**2
        law = -envelope * np.sin(2 * R + 2 * delta_test)
        assert abs(full_energy(R, 0.5, u_test, 1.0) - law) < 0.02 * envelope

# --- Worked example: rough Cu(111)-like band, chosen scatterer strength
mass, EF, U, R = 0.4, 0.4, 0.05, 5.0
c = sc.hbar**2 / (mass * sc.m_e * sc.e) * 1e18
kB = sc.k / sc.e
kF = np.sqrt(2 * EF / c)
u = U / c
delta = -np.arctan(u / 2)
micro = 1e6
main = weak_energy(R, EF, U, c)
full = full_energy(R, EF, U, c)
node_weak = brentq(lambda r: weak_energy(r, EF, U, c), 5.0, 5.8)
node_full = brentq(lambda r: full_energy(r, EF, U, c), 5.0, 5.8)
assert abs((node_full - node_weak) / (-delta / kF) - 1) < 0.1

print("INPUT effective mass / electron mass:", mass)
print("INPUT Fermi energy above band bottom:", EF, "eV")
print("INPUT scatterer strength U:", U, "eV nm^2")
print(f"hbar^2/m: {c:.4f} eV nm^2")
print(f"Fermi wavevector kF: {kF:.4f} nm^-1")
print(f"oscillation period pi/kF: {pi / kF:.3f} nm")
print(f"dimensionless strength u: {u:.4f}")
print(f"prefactor EF u^2/pi^2: {EF * u**2 / pi**2 * micro:.1f} ueV")
print("Table: R (nm), kF R, closed form (ueV), asymptote (ueV)")
for r in (2.0, 3.0, 4.0, 5.0, 6.0, 7.0, 8.0):
    exact = weak_energy(r, EF, U, c) * micro
    far = asymptote(r, EF, U, c) * micro
    print(f"  {r:.1f}  {kF * r:.3f}  {exact:.3f}  {far:.3f}")
print(f"closed form at 5 nm: {main * micro:.3f} ueV = {main * sc.e:.3e} J")
for T in (10, 100, 300):
    L_T = c * kF / (2 * pi * kB * T)
    factor = (R / L_T) / np.sinh(R / L_T)
    ratio = thermal_energy(R, EF, kB * T, U, c) / main
    if T <= 100:
        assert abs(ratio - factor) < 0.02
    print(f"T = {T} K: thermal length {L_T:.2f} nm")
    print(f"  factor at 5 nm: formula {factor:.4f}, full average {ratio:.4f}")
print(f"kB T at 10 K: {kB * 10 * micro:.1f} ueV")
print(f"phase shift delta: {delta:.4f} rad")
print(f"all-order energy at 5 nm: {full * micro:.3f} ueV")
print(f"node near 5.4 nm, weak limit: {node_weak:.4f} nm")
print(f"same node, all orders: {node_full:.4f} nm")
print(f"node shift predicted by -delta/kF: {-delta / kF:.4f} nm")
strongest = 4 * EF / (pi * kF * R)**2
print(f"asymptotic strongest-scattering envelope at 5 nm: {strongest * micro:.0f} ueV")
width = 0.1
print(f"range factor, Gaussian width {width} nm: "
      f"{np.exp(-4 * (kF * width)**2):.3f}")
changed = weak_energy(R, 1.1 * EF, U, c)
print(f"second-order energy at 5 nm with EF raised 10 %: {changed * micro:.3f} ueV")
charge, height = 0.1, 0.2
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9
repulsion = charge**2 * coulomb * (1 / R - 1 / np.hypot(R, 2 * height))
print(f"INPUT adatom charge {charge} e at height {height} nm")
print(f"electrostatic repulsion at 5 nm: {repulsion * micro:.2f} ueV")
print(f"TEST diagonalization, weak: error/envelope {diag_error:.1e}")
print(f"TEST diagonalization, u = 1: error/envelope {strong_error:.1e}")
print(f"TEST response ratio at q = kF: {response[1.0]:.3f}, "
      f"at 3 kF: {response[3.0]:.3f}")
print(f"TEST range factor, kF s = 0.3: {range_ratios[0]:.4f}, "
      f"{range_ratios[1]:.4f}; formula {np.exp(-4 * s**2):.4f}")
print("OK")
```

Output:

```
INPUT effective mass / electron mass: 0.4
INPUT Fermi energy above band bottom: 0.4 eV
INPUT scatterer strength U: 0.05 eV nm^2
hbar^2/m: 0.1905 eV nm^2
Fermi wavevector kF: 2.0493 nm^-1
oscillation period pi/kF: 1.533 nm
dimensionless strength u: 0.2625
prefactor EF u^2/pi^2: 2792.0 ueV
Table: R (nm), kF R, closed form (ueV), asymptote (ueV)
  2.0  4.099  -157.395  -156.524
  3.0  6.148  22.395  19.759
  4.0  8.197  25.265  26.327
  5.0  10.246  -26.501  -26.524
  6.0  12.296  9.820  9.519
  7.0  14.345  5.254  5.476
  8.0  16.394  -10.143  -10.184
closed form at 5 nm: -26.501 ueV = -4.246e-24 J
T = 10 K: thermal length 72.10 nm
  factor at 5 nm: formula 0.9992, full average 0.9992
T = 100 K: thermal length 7.21 nm
  factor at 5 nm: formula 0.9241, full average 0.9240
T = 300 K: thermal length 2.40 nm
  factor at 5 nm: formula 0.5278, full average 0.5267
kB T at 10 K: 861.7 ueV
phase shift delta: -0.1305 rad
all-order energy at 5 nm: -25.567 ueV
node near 5.4 nm, weak limit: 5.3711 nm
same node, all orders: 5.4330 nm
node shift predicted by -delta/kF: 0.0637 nm
asymptotic strongest-scattering envelope at 5 nm: 1544 ueV
range factor, Gaussian width 0.1 nm: 0.845
second-order energy at 5 nm with EF raised 10 %: -13.214 ueV
INPUT adatom charge 0.1 e at height 0.2 nm
electrostatic repulsion at 5 nm: 9.17 ueV
TEST diagonalization, weak: error/envelope 1.9e-03
TEST diagonalization, u = 1: error/envelope 4.4e-03
TEST response ratio at q = kF: 0.988, at 3 kF: 0.255
TEST range factor, kF s = 0.3: 0.6974, 0.6976; formula 0.6977
OK
```
